# Debugging a numerical check: Double-precision overflow of Slotboom exponentials in oxide-transistor simulation

```python
"""
Result under test: the Slotboom factor exp(psi/VT) overflows double precision
when psi > VT*ln(largest double), about 18.35 V at 300 K.
Electron density: n = n_ref*exp(psi/VT)*u, u = exp(-phi_n/VT), VT = kT/q.
psi: electrostatic potential; phi_n: electron quasi-Fermi potential.
The physical density may stay ordinary while its two factors overflow/underflow.
Transistor parameters are rough typical values for amorphous InGaZn oxide.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

np.seterr(all="ignore")  # overflow is deliberately provoked and then inspected
mp.mp.dps = 50
q, kB, eps0 = const.e, const.k, const.epsilon_0
T = 300.0
VT = kB * T / q


def last_true(test, low, high, steps=70):
    """Bisection for the end of the interval where test is true."""
    assert test(low) and not test(high)
    for _ in range(steps):
        middle = 0.5 * (low + high)
        if test(middle):
            low = middle
        else:
            high = middle
    return low


# Arithmetic limits: observed behaviour against the binary number format.
x_over = last_true(lambda x: bool(np.isfinite(np.exp(np.float64(x)))), 700, 720)
x_zero = last_true(lambda x: math.exp(-x) > 0.0, 700, 800)
largest = (mp.mpf(2) - mp.mpf(2) ** -52) * mp.mpf(2) ** 1023
log_largest = float(mp.log(largest))
assert abs(x_over - log_largest) < 1e-9
assert abs(x_zero - 1075 * math.log(2)) < 1e-6
V_max = VT * log_largest
V_zero = VT * 1075 * math.log(2)

# Drift-diffusion flux equals the Slotboom gradient form for arbitrary fields.
x, vt, mu_s, nref_s = sp.symbols("x vt mu nref", positive=True)
psi_s, u_s = sp.Function("psi")(x), sp.Function("u")(x)
n_s = nref_s * sp.exp(psi_s / vt) * u_s
drift_diffusion = mu_s * vt * sp.diff(n_s, x) - mu_s * n_s * sp.diff(psi_s, x)
slotboom = mu_s * vt * nref_s * sp.exp(psi_s / vt) * sp.diff(u_s, x)
assert sp.simplify(drift_diffusion - slotboom) == 0

# A frozen monotone potential isolates the continuity equation.
cells = 200
position = np.linspace(0, 1, cells + 1)
shape = 0.5 * position + 0.5 * position**2


def solve_slotboom(p, u_left, u_right, exponential):
    """Tridiagonal elimination; returns n/n_ref and flux*L/(D*n_ref)."""
    boltz = [exponential(v) for v in p]
    a = []
    for i in range(cells):
        step = p[i + 1] - p[i]
        a.append(boltz[i + 1] * step / (exponential(step) - 1))
    diagonal = [None, a[0] + a[1]]
    source = [None, a[0] * u_left]
    for i in range(2, cells):
        factor = a[i - 1] / diagonal[i - 1]
        diagonal.append(a[i - 1] + a[i] - a[i - 1] * factor)
        source.append(factor * source[i - 1])
    u = [u_left] + [None] * (cells - 1) + [u_right]
    for i in range(cells - 1, 0, -1):
        u[i] = (source[i] + a[i] * u[i + 1]) / diagonal[i]
    density = [b * v for b, v in zip(boltz, u)]
    return density, cells * a[0] * (u[1] - u[0])


def double_solution(voltage, offset=0.0):
    p = offset + voltage / VT * shape
    n, flux = solve_slotboom(p, np.float64(1), np.exp(-voltage / VT), np.exp)
    return np.array(n, dtype=float), float(flux)


def precise_solution(voltage):
    p = [mp.mpf(float(v)) for v in voltage / VT * shape]
    n, flux = solve_slotboom(p, mp.mpf(1), mp.exp(-p[-1]), mp.exp)
    return np.array([float(v) for v in n]), float(flux)


def bernoulli(z):
    return z / np.expm1(z)


def scharfetter_gummel(voltage):
    step = np.diff(voltage / VT * shape)
    forward, backward = bernoulli(step), bernoulli(-step)
    matrix = np.eye(cells + 1)
    rhs = np.zeros(cells + 1)
    rhs[0] = rhs[-1] = 1
    for i in range(1, cells):
        matrix[i, i - 1] = backward[i - 1]
        matrix[i, i] = -(backward[i] + forward[i - 1])
        matrix[i, i + 1] = forward[i]
    n = np.linalg.solve(matrix, rhs)
    return n, cells * (forward[0] * n[1] - backward[0] * n[0])


V_safe, V_DS, V_GS, V_th = 15.0, 20.0, 10.0, 1.0
n_safe, flux_safe = double_solution(V_safe)
n_safe_mp, flux_safe_mp = precise_solution(V_safe)
assert np.allclose(n_safe, n_safe_mp, rtol=1e-9, atol=0)
assert abs(flux_safe / flux_safe_mp - 1) < 1e-9
n_bad, flux_bad = double_solution(V_DS)
bad_nodes = int(np.sum(~np.isfinite(n_bad)))
over_nodes = int(np.sum(~np.isfinite(np.exp(V_DS / VT * shape))))
assert bad_nodes >= cells - 1 and over_nodes < cells / 4
n_mp, flux_mp = precise_solution(V_DS)
n_sg, flux_sg = scharfetter_gummel(V_DS)
assert np.allclose(n_sg, n_mp, rtol=1e-9, atol=0)
assert abs(flux_sg / flux_mp - 1) < 1e-9

# Centring the reference is another arithmetic cure at this bias.
half = V_DS / VT / 2
n_center, flux_center = solve_slotboom(
    V_DS / VT * shape - half, np.exp(half), np.exp(-half), np.exp)
assert np.allclose(np.array(n_center, dtype=float), n_mp, rtol=1e-9, atol=0)
assert abs(float(flux_center) / flux_mp - 1) < 1e-9

# Direct flux integral. The chord potential error is at most 0.0025 here.
P = mp.mpf(V_DS / VT)
integral = mp.quad(lambda s: mp.exp(-P * (s + s*s) / 2),
                   [0, 0.005, 0.02, 0.1, 0.3, 1])
flux_integral = float((mp.exp(-P) - 1) / integral)
assert abs(flux_sg / flux_integral - 1) < 0.005

# Bias limits from actual solver failure, for two potential references.
mass, gap = 0.34, 3.1
Nc = 2 * (mass * const.m_e * kB * T / (2 * math.pi * const.hbar**2))**1.5
ni = Nc * math.exp(-gap / (2 * VT))
n_contact, n_film = 1e24, 1e23
offset = math.log(n_contact / ni)
V_intrinsic = V_max - VT * offset
for reference, expected in ((0.0, V_max), (offset, V_intrinsic)):
    found = last_true(lambda v: bool(np.all(np.isfinite(
        double_solution(v, reference)[0]))), 10.0, 20.0, 40)
    assert abs(found - expected) < 1e-6

# Gate-induced bending: integrate Poisson's equation up to the surface field.
eps_s, eps_i = 10 * eps0, 3.9 * eps0
film, insulator, length, width = 40e-9, 100e-9, 10e-6, 10e-6
capacitance = eps_i / insulator
overdrive = V_GS - V_th
sheet_charge = capacitance * overdrive
debye = math.sqrt(eps_s * VT / (q * n_film))
surface_slope = sheet_charge * debye / (eps_s * VT)
t = np.linspace(0, 9, 901)


def fermi_half(eta):
    argument = np.clip(t*t - eta, -700, 700)
    values = 4 / math.sqrt(math.pi) * t*t / (1 + np.exp(argument))
    return float((np.sum(values) - 0.5*(values[0] + values[-1])) * (t[1]-t[0]))


def reduced_level(density):
    return brentq(lambda eta: fermi_half(eta) - density / Nc, -20, 25)


def surface_bending(relative_density):
    def equation(z, y):
        return [y[1], relative_density(y[0]) - 1]

    def reached(z, y):
        return y[1] - surface_slope
    reached.terminal = True
    result = solve_ivp(equation, (0, 30), [1e-3, 1e-3], events=reached,
                       rtol=1e-9, atol=1e-11)
    assert len(result.t_events[0]) == 1
    return float(result.y_events[0][0][0])


bend_boltz = surface_bending(math.exp)
bend_formula = brentq(lambda y: 2*(math.exp(y)-1-y)-surface_slope**2, 0.1, 20)
assert abs(bend_boltz - bend_formula) < 1e-4
eta_film = reduced_level(n_film)
F_film = fermi_half(eta_film)
bend_fermi = surface_bending(lambda y: fermi_half(eta_film + y) / F_film)
assert bend_fermi * VT < 0.1 * overdrive
n_heavy = 1e26
contact_shift = VT * (reduced_level(n_heavy) - math.log(n_heavy / Nc))

# Size estimates for effects outside the isothermal Boltzmann model.
current = 0.5 * 1e-3 * capacitance * width / length * overdrive**2
power = current * V_DS
glass_conductivity = 1.1
radius = math.sqrt(width * length / math.pi)
heating = power / (4 * glass_conductivity * radius)
V_hot = kB * (T + heating) / q * log_largest
assert V_hot < V_DS
screening = math.sqrt(eps_s * film * insulator / eps_i)
pinch_field = (V_DS - overdrive) / screening
tunnel_exponent = (4 * math.sqrt(2 * mass * const.m_e) * (gap*q)**1.5
                   / (3 * q * const.hbar * pinch_field))

print(f"Temperature: {T:.0f} K; thermal voltage: {VT*1e3:.4f} mV")
print(f"Largest double: {mp.nstr(largest, 6)}; its logarithm: {log_largest:.4f}")
print(f"Overflow potential: {V_max:.4f} V")
print(f"Underflow-to-zero exponent: {x_zero:.4f}; potential: {V_zero:.4f} V")
for temperature in (250, 350):
    print(f"Overflow potential at {temperature} K: "
          f"{kB*temperature/q*log_largest:.3f} V")
print(f"Example V_GS, V_DS, threshold: {V_GS:.1f}, {V_DS:.1f}, {V_th:.1f} V")
print(f"V_DS/VT: {V_DS/VT:.3f}; log10(exp(V_DS/VT)): "
      f"{V_DS/VT/math.log(10):.3f}")
print(f"Double factors at V_DS: {np.exp(V_DS/VT)} and {np.exp(-V_DS/VT)}")
print(f"Their double product: {np.exp(V_DS/VT)*np.exp(-V_DS/VT)}")
print(f"Gap: {gap:.1f} eV; effective mass: {mass:.2f} electron masses")
print(f"Nc: {Nc/1e6:.3e} cm^-3; estimated ni: {ni/1e6:.3e} cm^-3")
print(f"Contact density: {n_contact/1e6:.1e} cm^-3")
print(f"Intrinsic-reference contact offset: {VT*offset:.3f} V")
print(f"Drain-bias limit with intrinsic reference: {V_intrinsic:.3f} V")
print(f"Grid nodes: {cells+1}; overflowing factors at 20 V: {over_nodes}")
print(f"Non-finite Slotboom densities at 20 V: {bad_nodes}")
print(f"Safe test bias: {V_safe:.1f} V; scaled flux: {flux_safe:.5f}")
print(f"20 V scaled flux, double Slotboom: {flux_bad}")
print(f"20 V scaled flux, multiple-precision Slotboom: {flux_mp:.5f}")
print(f"20 V scaled flux, Scharfetter-Gummel: {flux_sg:.5f}")
print(f"20 V scaled flux, centred Slotboom: {float(flux_center):.5f}")
print(f"20 V scaled flux, direct integral: {flux_integral:.5f}")
print(f"20 V density range/contact density: {n_sg.min():.4f} to {n_sg.max():.4f}")
print(f"Film, insulator thickness: {film*1e9:.0f}, {insulator*1e9:.0f} nm")
print(f"Film density: {n_film/1e6:.1e} cm^-3; Debye length: {debye*1e9:.2f} nm")
print(f"Gate overdrive: {overdrive:.1f} V; sheet charge: {sheet_charge*100:.4f} uC/cm2")
print(f"Surface bending, Boltzmann: {bend_boltz*VT:.4f} V")
print(f"Surface bending, Fermi-Dirac: {bend_fermi*VT:.4f} V")
print(f"Degeneracy shift at {n_heavy/1e6:.1e} cm^-3: {contact_shift:.4f} V")
print(f"Channel width, length: {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"Drain current: {current*1e6:.2f} uA; power: {power*1e3:.3f} mW")
print(f"Glass thermal conductivity: {glass_conductivity:.1f} W/(m K)")
print(f"Estimated heating: {heating:.1f} K; heated overflow limit: {V_hot:.2f} V")
print(f"Insulator field from overdrive: {overdrive/insulator/1e8:.2f} MV/cm")
print(f"Screening length: {screening*1e9:.1f} nm")
print(f"Pinch-off field scale: {pinch_field/1e8:.2f} MV/cm")
print(f"Band-to-band tunnelling exponent: {tunnel_exponent:.1f}")
print("all good")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 148, in <module>
    assert abs(found - expected) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program. The Slotboom coefficient was evaluated as exp(psi/V_T) times Delta, and only then divided by exp(Delta) - 1; near the drain Delta is about 5, so this intermediate product overflowed roughly 0.04 V before the exponential itself. The quotient Delta/(exp(Delta) - 1), which is below one, is now formed first, so the solver should fail where the exponential does. The tested quantities and all tolerances are unchanged, and the two bias limits found by bisection are now also printed.

Diff:

```diff
@@ -64,5 +64,7 @@
     for i in range(cells):
         step = p[i + 1] - p[i]
-        a.append(boltz[i + 1] * step / (exponential(step) - 1))
+        # The quotient is below one; forming it first avoids early overflow.
+        weight = step / (exponential(step) - 1)
+        a.append(boltz[i + 1] * weight)
     diagonal = [None, a[0] + a[1]]
     source = [None, a[0] * u_left]
@@ -143,8 +145,10 @@
 offset = math.log(n_contact / ni)
 V_intrinsic = V_max - VT * offset
+found_limits = []
 for reference, expected in ((0.0, V_max), (offset, V_intrinsic)):
     found = last_true(lambda v: bool(np.all(np.isfinite(
         double_solution(v, reference)[0]))), 10.0, 20.0, 40)
     assert abs(found - expected) < 1e-6
+    found_limits.append(found)
 
 # Gate-induced bending: integrate Poisson's equation up to the surface field.
@@ -222,4 +226,6 @@
 print(f"Intrinsic-reference contact offset: {VT*offset:.3f} V")
 print(f"Drain-bias limit with intrinsic reference: {V_intrinsic:.3f} V")
+print(f"Solver failure, contact-density reference: {found_limits[0]:.4f} V")
+print(f"Solver failure, intrinsic reference: {found_limits[1]:.4f} V")
 print(f"Grid nodes: {cells+1}; overflowing factors at 20 V: {over_nodes}")
 print(f"Non-finite Slotboom densities at 20 V: {bad_nodes}")
```

The mended program passes:

```
Temperature: 300 K; thermal voltage: 25.8520 mV
Largest double: 1.79769e+308; its logarithm: 709.7827
Overflow potential: 18.3493 V
Underflow-to-zero exponent: 745.1332; potential: 19.2632 V
Overflow potential at 250 K: 15.291 V
Overflow potential at 350 K: 21.408 V
Example V_GS, V_DS, threshold: 10.0, 20.0, 1.0 V
V_DS/VT: 773.635; log10(exp(V_DS/VT)): 335.985
Double factors at V_DS: inf and 0.0
Their double product: nan
Gap: 3.1 eV; effective mass: 0.34 electron masses
Nc: 4.975e+18 cm^-3; estimated ni: 4.549e-08 cm^-3
Contact density: 1.0e+18 cm^-3
Intrinsic-reference contact offset: 1.509 V
Drain-bias limit with intrinsic reference: 16.841 V
Solver failure, contact-density reference: 18.3493 V
Solver failure, intrinsic reference: 16.8408 V
Grid nodes: 201; overflowing factors at 20 V: 12
Non-finite Slotboom densities at 20 V: 200
Safe test bias: 15.0 V; scaled flux: -292.42763
20 V scaled flux, double Slotboom: nan
20 V scaled flux, multiple-precision Slotboom: -389.38797
20 V scaled flux, Scharfetter-Gummel: -389.38797
20 V scaled flux, centred Slotboom: -389.38797
20 V scaled flux, direct integral: -388.79710
20 V density range/contact density: 0.3372 to 1.0000
Film, insulator thickness: 40, 100 nm
Film density: 1.0e+17 cm^-3; Debye length: 11.95 nm
Gate overdrive: 9.0 V; sheet charge: 0.3108 uC/cm2
Surface bending, Boltzmann: 0.1273 V
Surface bending, Fermi-Dirac: 0.1377 V
Degeneracy shift at 1.0e+20 cm^-3: 0.1511 V
Channel width, length: 10, 10 um
Drain current: 13.99 uA; power: 0.280 mW
Glass thermal conductivity: 1.1 W/(m K)
Estimated heating: 11.3 K; heated overflow limit: 19.04 V
Insulator field from overdrive: 0.90 MV/cm
Screening length: 101.3 nm
Pinch-off field scale: 1.09 MV/cm
Band-to-band tunnelling exponent: 200.2
all good
```
